# Six pi electrons and equal bonds in a beta-diketonate chelate

**Comment on the claim of aromaticity**

The argument under review runs as follows. A beta-diketonate ligand bound to a metal forms a six-membered ring. The ligand brings six pi electrons, which fits the $4n+2$ count. Its two C–C bonds are equal, and so are its two C–O bonds. The ring is therefore said to be aromatic.

The two observations are sound. What has to be settled is whether they need a ring. If a ligand whose pi system is open at both ends shows them too, they cannot serve as evidence of cyclic delocalisation. I therefore examine the ligand first with the metal link cut, and then restore the link.

**The open ligand and its electron count**

Number the pi sites O1–C2–C3–C4–O5. In one enolate resonance form O1 carries a pi lone pair, and C2=C3 and C4=O5 are double bonds. This gives $2+2+2=6$ pi electrons on five sites. The mirror-image form gives the same count. The metal has contributed neither an orbital nor an electron.

Take one p orbital per site, orthogonal to the others, with carbon energy zero and oxygen energy $a$. Neighbours are coupled by $h=-t$, with $t>0$. The direct O1–O5 coupling and the metal pi coupling are zero for now. Electron repulsion enters later.

The mirror exchanges 1 with 5 and 2 with 4. The odd combinations $(1-5)/\sqrt2$ and $(2-4)/\sqrt2$ exclude site 3 and give

$$\varepsilon(\varepsilon-a)-t_{CO}^2=0,\qquad \varepsilon=\frac a2\pm\sqrt{\frac{a^2}{4}+t_{CO}^2}.$$

In the even block, site 3 couples to $(2+4)/\sqrt2$ with strength $-\sqrt2\,t_{CC}$, because two equal contributions are divided by one factor $\sqrt2$. Hence

$$\det\begin{pmatrix}\varepsilon-a&t_{CO}&0\\t_{CO}&\varepsilon&\sqrt2t_{CC}\\0&\sqrt2t_{CC}&\varepsilon\end{pmatrix}
=(\varepsilon-a)(\varepsilon^2-2t_{CC}^2)-t_{CO}^2\varepsilon=0.$$

I use round parameters, $a=-2.5$ eV and $t_{CO}=t_{CC}=2.5$ eV. The odd levels are $-1.25\pm2.795$, or $-4.045$ and $1.545$ eV. The even equation becomes

$$\varepsilon^3+2.5\varepsilon^2-18.75\varepsilon-31.25=(\varepsilon+5)(\varepsilon^2-2.5\varepsilon-6.25)=0,$$

with roots $-5.000$, $-1.545$ and $4.045$ eV. Six electrons fill the levels at $-5.000$, $-4.045$ and $-1.545$ eV. The shell is closed, with a gap of 3.090 eV, and no ring was used.

The pi energy is $2(-5.000-4.045-1.545)=-21.180$ eV. For a localised enolate with the same parameters, the lone pair gives $2a=-5$ eV, the C=C bond $-2t_{CC}=-5$ eV and the C=O bond $2(-4.045)=-8.090$ eV, in total $-18.090$ eV. Delocalisation thus gains 3.090 eV in an open chain. A large delocalisation energy relative to one resonance form is no proof of aromaticity either.

**Why the bonds are equal**

Let $c_{jk}$ be the real amplitude of filled orbital $k$ on site $j$. The bond order is

$$p_{ij}=2\sum_{k\,\rm filled}c_{ik}c_{jk},$$

where 2 counts the spins. An open chain with nonzero couplings has no degenerate levels: for a given energy, the amplitude on site 1 fixes that on site 2, then site 3, and so on. Each orbital is therefore even or odd, $c_{6-j,k}=s_kc_{jk}$ with $s_k=\pm1$. In a product of two amplitudes the sign appears squared, so

$$p_{12}=p_{45},\qquad p_{23}=p_{34}.$$

The cause is the equivalence of the two ends. Shifting the oxygen energies by $-1$ and $+1$ eV, with all couplings held fixed, changes the four bond orders to 0.531, 0.725, 0.568 and 0.762. The equality is lost although the topology and the electron count are unchanged.

For the symmetric parameters the result is stronger than symmetry requires: all four bond orders are 0.647. This comes from the choice $a=-t$ with equal hoppings. The equation at the end site is $\varepsilon c_1=-tc_1-tc_2$. It is the equation of an interior site with a fictitious neighbour $c_0=c_1$. The same holds at the other end, so the orbitals are proportional to $\cos[k\pi(j-\tfrac12)/5]$ with $k=0,\ldots,4$. Their squared normalisation factors are $1/5$ for $k=0$ and $2/5$ otherwise. Using $2\cos A\cos B=\cos(A+B)+\cos(A-B)$,

$$p_{j,j+1}=\frac25+\frac25\sum_{k=1}^{2}\left[\cos\frac{2\pi kj}{5}+\cos\frac{k\pi}{5}\right].$$

The first cosines sum to $-\tfrac12$ for $j=1,\ldots,4$, because the five fifth roots of unity sum to zero. The second sum to $\sqrt5/2$. Therefore $p_{j,j+1}=(1+\sqrt5)/5=0.647$.

Now compare a closed ring of five identical sites with six electrons. Its filled orbitals have angular numbers $0,\pm1$, so each bond order is

$$\frac25\left(1+2\cos\frac{2\pi}{5}\right)=\frac{1+\sqrt5}{5}.$$

For these parameters, the four bonds of the open chain have the same orders as the bonds of the closed ring. The exact match is special to this choice, and the order between the two end sites still differs: 0.200 in the chain and 0.647 in the ring. But the example shows that equal orders along the four ligand bonds do not prove that the loop is closed.

**Is the symmetric structure stable?**

Equal bond orders at an assumed symmetric geometry do not show that the geometry survives. The bonds might prefer to alternate. Let $u_j$ be the change in length of bond $j$, and let $t_j=t_{j0}-gu_j$, so that $h_j$ changes by $+gu_j$. Give each bond the sigma energy $Ku_j^2/2$ and a linear term that cancels the pi force at $u=0$.

For filled orbital $i$ and empty orbital $b$, the perturbation has the matrix element

$$V_{ib}=g\sum_{j=1}^{4}u_j(c_{ji}c_{j+1,b}+c_{j+1,i}c_{jb}).$$

Second-order perturbation theory, with two electrons per filled orbital, gives the total change

$$\Delta E=\frac K2\sum_ju_j^2-2\sum_{i,b}\frac{V_{ib}^2}{\varepsilon_b-\varepsilon_i}.$$

For a normalised distortion, $\sum_ju_j^2=1$, positive curvature requires

$$K>4\sum_{i,b}\frac{V_{ib}^2}{\varepsilon_b-\varepsilon_i}.$$

Take $g=4$ eV/Å and the alternating pattern $u=\tfrac12(1,-1,1,-1)$. The highest filled orbital is $(0.512,-0.195,-0.632,-0.195,0.512)$ and the lowest empty one is $(0.372,-0.602,0,0.602,-0.372)$. The bracket in $V_{ib}$ is $-0.380$ for bond 12 and $+0.380$ for bond 23. The opposite parities of the two orbitals make it $-0.380$ for bond 34 and $+0.380$ for bond 45. All four terms add, so $V_{ib}=-0.761g$. This pair contributes $4\times16\times0.579/3.090=12.0$ eV/Å$^2$.

With all pairs included and the mirror-odd distortion optimised, the threshold is 14.04 eV/Å$^2$. Mirror-even distortions have lower thresholds, at most 4.17 eV/Å$^2$, so the mirror-odd one decides stability. The chosen stiffness, $K=40$ eV/Å$^2$, lies well above it. A chain with $K$ below the threshold would distort even though its symmetric geometry has equal bond orders. Equalisation thus rests on equivalent ends and sufficient stiffness, and neither condition mentions a closed loop.

**A real anion with no chelate ring**

The malonaldehyde anion can be placed in an extended planar form with no metal. I started it with C–O, C–C, C–C and C–O lengths of 1.22, 1.46, 1.36 and 1.34 Å. In-plane relaxation by restricted Hartree–Fock in the STO-3G basis gave 1.247, 1.418, 1.418 and 1.247 Å. The oxygens are 4.80 Å apart, and the occupied pi orbitals hold six electrons. Both features cited in the argument are present where there is no ring to be aromatic.

STO-3G is a poor basis for an anion. With the angles held fixed, 6-31+G(d) shortens the C–O bonds by about 0.02 Å and the C–C bonds by about 0.01 Å. I also tested one distortion of the STO-3G structure in 6-31+G. At those mean bond lengths, with idealised angles, the four bonds were changed alternately by 0.04 Å. The energy rose by 0.134 eV. With polarisation functions on the heavy atoms the rise is 0.129 eV, and adding second-order (MP2) correlation makes it 0.151 eV. In the aug-cc-pVDZ basis these last two values are each about 0.002 eV lower. The reference geometry matters more: with the relaxed STO-3G angles and the shorter 6-31+G(d) bond lengths, the two values rise by about 0.02 eV, to 0.152 and 0.172 eV. The reversed distortion is its mirror image and costs the same, so there is no linear term. For comparison, the chain model gives about $\tfrac12(40-14)\times4(0.04)^2=0.083$ eV. The model value follows from the chosen $K$ and $g$, so it gives only a scale, and its positive sign is not a separate confirmation. The relaxation omits electron correlation, and all these calculations omit solvent, methyl groups and out-of-plane motion.

**What a closed pi loop would do**

A magnetic flux through a loop attaches phases to the hoppings. In atomic units the total phase $\phi$ is the line integral of the vector potential around the loop, up to a sign convention. A net circulating current is proportional to $\partial E/\partial\phi$. If $E$ does not depend on $\phi$, there is no such current and no energy due to cyclic closure. I use

$$E_{\rm cyc}=\tfrac12[E(\pi)-E(0)],$$

which is positive when the energy is lower at zero flux than at $\phi=\pi$. It is not the energy difference between the ring and the open chain.

On the open chain let a hopping term be $h_je^{i\chi_j}c_j^\dagger c_{j+1}$, where $c_j$ now denotes an electron operator. Define new operators by $c_j=e^{i\theta_j}b_j$. The term becomes

$$h_je^{i(\chi_j+\theta_{j+1}-\theta_j)}b_j^\dagger b_{j+1}.$$

Choose $\theta_1=0$ and $\theta_{j+1}=\theta_j-\chi_j$. Every phase disappears, so the energy is independent of flux and $E_{\rm cyc}=0$. The step fails in a ring, where the last link returns to site 1 and its phase is already fixed. What remains is the total phase $\phi$.

The proof also covers repulsion that depends on site populations, because $c_j^\dagger c_j=b_j^\dagger b_j$. I diagonalised such a Pariser–Parr–Pople model in full, with on-site repulsions of 15 eV on oxygen and 11 eV on carbon, distance-dependent (Ohno) repulsion between sites, $a=-5$ eV and the same hoppings. The bond orders are 0.734, 0.572, 0.572 and 0.734. The equality of all four was a property of the earlier parameters, while the pairwise equality remains. Phases on the open chain change the energy by $3\times10^{-14}$ eV, which is rounding error. An artificial O1–O5 coupling of 1 eV, inserted as a control, gives $E_{\rm cyc}=0.401$ eV.

For a single loop of $N$ orbitals without repulsion, the determinant shows what flux dependence requires. In $\det(\varepsilon-H)$, permutations made of fixed sites and exchanges of neighbours contain no net phase. The two permutations that go once around the loop have sign $(-1)^{N-1}$, and their matrix elements carry $(-1)^N$. Together they give

$$\det(\varepsilon-H)=D_0(\varepsilon)-2\cos\phi\prod_{\rm links}h.$$

If one link is zero, the flux term vanishes.

A benzene-like ring with $t=2.5$ eV sets the scale. Its levels are $-2t\cos[(2\pi m+\phi)/6]$. At $\phi=0$ the filled levels are $-2t,-t,-t$, so $E=-8t$. At $\phi=\pi$ four electrons occupy levels at $-\sqrt3t$ and two occupy a level at zero, so $E=-4\sqrt3t$. Thus $E_{\rm cyc}=(4-2\sqrt3)t=1.340$ eV.

**Restoring the metal**

The metal could supply the missing link. Consider two degenerate vacant orbitals, $d_{xz}$ and $d_{yz}$, with $z$ perpendicular to the chelate plane. An oxygen in the direction $(n_x,n_y)$ from the metal couples to them in proportion to $n_x$ and $n_y$, with total strength $t_d$. The scalar product of the two oxygen directions is $\cos\beta$, where $\beta$ is the O–M–O angle.

Put the phase on the O5–metal link. Since $c_{5k}=s_kc_{1k}$, the squared coupling of ligand orbital $k$ to the two metal orbitals is

$$t_d^2(c_{1k}^2+c_{5k}^2+2\cos\beta\cos\phi\,c_{1k}c_{5k})
=2t_d^2c_{1k}^2(1+s_k\cos\beta\cos\phi).$$

Second-order perturbation theory multiplies this by $-2/(\varepsilon_d-\varepsilon_k)$ and sums over the filled levels. Half the difference between $\phi=\pi$ and $\phi=0$ is

$$E_{\rm cyc}\simeq4t_d^2\cos\beta\,S,\qquad
S=\sum_{k\,\rm filled}\frac{s_kc_{1k}^2}{\varepsilon_d-\varepsilon_k}.$$

For $\varepsilon_d=2$ eV the end-site weights 0.200, 0.362 and 0.262 give

$$S=\frac{0.200}{7.000}-\frac{0.362}{6.045}+\frac{0.262}{3.545}=0.0426\ {\rm eV}^{-1}.$$

The middle orbital is odd and opposes the other two, which makes the sum small.

At $\beta=90^\circ$ the result is zero beyond second order as well. Rotate the two degenerate d orbitals so that one points along each M–O direction. Each oxygen then couples to its own d orbital, and these two are orthogonal and uncoupled. The pi system is an open chain of seven orbitals, and the phase argument applies for any $t_d$. Metal pi bonding may thus be present without closing this loop.

At $\beta=75^\circ$ and $t_d=1$ eV, second order gives $4\times0.259\times0.0426=0.044$ eV, and diagonalisation gives 0.037 eV. A single vacant $p_z$ orbital couples to both oxygens with the same sign, which replaces $\cos\beta$ by 1. With the same energy and coupling, diagonalisation gives 0.143 eV. This loop does close, so the open-chain result must not be turned into a general denial of aromaticity.

The oxygens can also couple directly. To first order the energy change is $-2t_{OO}p_{15}\cos\phi$, so $E_{\rm cyc}=2t_{OO}p_{15}$. Scaling the C–C hopping by the ratio of minimal-basis pi overlaps at an O···O distance of 2.76 Å gives $t_{OO}=2.5\times0.00100/0.2132=0.012$ eV. With $p_{15}=0.200$, $E_{\rm cyc}=0.005$ eV. This value is far too small, because minimal-basis orbitals have tails that are too short. With atomic natural orbitals the two overlaps are 0.018 and 0.288, which gives $t_{OO}\approx0.15$ eV and $E_{\rm cyc}\approx0.06$ eV. An overlap ratio is only a rough guide to a hopping between orthogonal orbitals. Free-atom Hartree–Fock 2p orbitals give $t_{OO}\approx0.11$ eV, and a local-density 6-31G matrix element between orthogonalised pi orbitals of the U-shaped anion gives about 0.05 eV on the same scale. $E_{\rm cyc}$ is thus known only to lie near 0.02–0.06 eV. The direct path can therefore matter as much as the d-orbital path, and the zero at $90^\circ$ applies to the metal path alone.

**Bearing on real precursors**

Acetylacetonate complexes are used as vapour-deposition precursors. Their O–M–O angle is roughly $90^\circ$ in many octahedral complexes and nearer $75^\circ$ in eight-coordinate zirconium acetylacetonate. The metal energy and coupling used here are round values, not fits to either case. At 450 K, a rough temperature of use, the thermal energy is 0.039 eV. This is far below the model's pi gap, so thermal excitation does not alter the filling.

The assumption most open to failure is that of two degenerate, vacant d orbitals seen by one ligand alone. Other ligands can split or mix them. In this model, a splitting of 1 eV between the d orbital along the bisector of the O–M–O angle and the one across it changes the zero at $90^\circ$ to 0.025 eV in magnitude when the two levels lie at 1.5 and 2.5 eV (0.019 eV for 2 and 3 eV, about 0.03 eV for 1 and 2 eV). The value is positive when the bisector orbital is the lower one and negative otherwise. In addition, many precursor metals have partly filled d shells, which the formula does not cover. The single-$p_z$ case shows how far a different acceptor can move the number: from zero at $90^\circ$ to 0.143 eV at the same energy and coupling. That case is not a model of aluminium acetylacetonate, where the metal p orbitals also take part in sigma bonds to other oxygens.

**Requested revision**

The electron count and the bond lengths should be reported as properties of a symmetric, delocalised ligand. To claim aromaticity, the manuscript must show a response that needs a closed loop and has the aromatic sign, such as a diatropic net ring current or a positive closure energy, and give its size beside a reference ring. To credit the metal with it, the part that passes through the metal must be separated from the part due to direct O–O coupling. Local currents within atoms and bonds lie outside the present model and would have to be separated from the net circulation.

## Numbers as computed

```
Inputs: a_O -2.5, t_CO 2.5, t_CC 2.5 eV
Open-chain levels (eV): -5.000 -4.045 -1.545 1.545 4.045
Mirror parity of levels: +1 -1 +1 -1 +1
Site populations O1..O5: 1.647 0.753 1.200 0.753 1.647
Bond orders 12,23,34,45: 0.6472 0.6472 0.6472 0.6472
Same, O energies shifted -1,+1 eV: 0.5314 0.7251 0.5679 0.7618
Pi energy, open chain: -21.180 eV
Pi energy, localised enolate: -18.090 eV
Open-chain delocalisation gain: 3.090 eV
Hopping slope g: 4.0 eV/angstrom
Sigma stiffness: 40.0 eV/angstrom^2
Stiffness threshold: 14.04 eV/angstrom^2
Threshold by finite difference: 14.04 eV/angstrom^2
Largest bond shift after relaxation: 8.2e-09 angstrom
Open-chain energy change with phases: 0.0e+00 eV
Benzene-like ring E_cyc: 1.340 eV
Metal orbital energy 2.0 eV, coupling 1.0 eV
Two d-pi orbitals, 90 deg, E_cyc: 0.0e+00 eV (magnitude)
Two d-pi orbitals, 75 deg, E_cyc: 0.0368 eV
Single p_z acceptor, E_cyc: 0.1434 eV
Parity sum for metal loop: 0.04257 1/eV
Chelate O...O distance: 2.76 angstrom
Pi overlaps O...O, C-C: 0.00100, 0.2132
Estimated t_OO: 0.0118 eV; p15: 0.2000
Direct O...O E_cyc: 0.00471 eV
PPP inputs: U_O 15.0, U_C 11.0, a_O -5.0 eV
PPP bond orders: 0.7336 0.5715 0.5715 0.7336
PPP open-chain phase response: 3.0e-14 eV
PPP control, closure coupling 1 eV, E_cyc: 0.4012 eV
Anion start CO,CC,CC,CO (angstrom): 1.22 1.46 1.36 1.34
RHF/STO-3G relaxed (angstrom): 1.247 1.418 1.418 1.247
Extended anion O...O distance: 4.80 angstrom
Extended anion pi electrons: 6
RHF/6-31+G cost of 0.04 angstrom alternation: 0.1337 eV
Thermal energy at 450 K: 0.0388 eV
Open-chain pi gap: 3.090 eV
```
